\section*{Where a screened hydrogenic donor loses its last bound state}

\section{Problem}

A shallow donor in a semiconductor binds an electron as a proton does, but with an effective mass $m$ and a static relative permittivity $\varepsilon$. Free electrons in the same material screen the donor. The natural length and energy are
\begin{equation}
a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{me^2},\qquad
R=\frac{\hbar^2}{2ma^2},
\end{equation}
the effective Bohr radius and Rydberg.

(a) Show that linear screening gives the electron the potential energy
\begin{equation}
V(r)=-\frac{e^2}{4\pi\varepsilon_0\varepsilon}\,\frac{e^{-r/\lambda}}{r}.
\label{V}
\end{equation}
(b) Estimate by scaling the screening length below which nothing is bound.
(c) Find this length $\lambda_c$ from the radial equation, show that the last state to disappear is an s state, and find how its energy vanishes.
(d) Take $m=0.07\,m_e$ and $\varepsilon=13$, and find the free-electron density at which the state disappears at 300 K and at 4 K.

The assumptions are an isotropic parabolic band, one static donor in three dimensions, and a screening charge that responds locally and linearly.

\section{The screened potential}

Let $\phi$ be the electrostatic potential of the donor and its screening cloud. Without the donor, the electrons are neutralized by a uniform background. A slowly varying $\phi$ lowers the electron energy by $e\phi$, so the local density is that of a uniform gas with chemical potential $\mu+e\phi$. To first order its change is $\delta n=(dn/d\mu)\,e\phi$, and the induced charge density is $-e\,\delta n$. Away from the donor, Poisson's equation reads
\begin{equation}
\nabla^2\phi=\frac{e\,\delta n}{\varepsilon_0\varepsilon}
=\frac{\phi}{\lambda^2},\qquad
\frac1{\lambda^2}=\frac{e^2}{\varepsilon_0\varepsilon}\frac{dn}{d\mu}.
\label{screen}
\end{equation}
For a spherical $\phi$ this is $(r\phi)''=r\phi/\lambda^2$. The decaying solution is $r\phi\propto e^{-r/\lambda}$. Close to the donor the bare Coulomb potential must return, which fixes the factor as $e/(4\pi\varepsilon_0\varepsilon)$. Multiplication by the electron charge $-e$ gives Eq.~(\ref{V}).

\section{First estimate by scaling}

The attraction reaches out to about $\lambda$. An electron held within that distance has a kinetic energy of order $\hbar^2/(2m\lambda^2)=Ra^2/\lambda^2$. Its Coulomb energy is of order $e^2/(4\pi\varepsilon_0\varepsilon\lambda)=2Ra/\lambda$. The two balance when
\begin{equation}
\frac{a^2}{\lambda^2}=\frac{2a}{\lambda}
\quad\Longrightarrow\quad \lambda_{\rm est}=\frac a2 .
\end{equation}
Keeping the factor $e^{-1}$ of the potential at $r=\lambda$ would give $1.36\,a$ instead. Scaling therefore fixes the proportionality to $a$, but leaves the number uncertain by a factor of almost three.

\section{Solution of the radial equation}

\subsection{One parameter}

With $\psi=u(r)/r$ for an s state, $u(0)=0$ and
\begin{equation}
-\frac{\hbar^2}{2m}\frac{d^2u}{dr^2}+V(r)u=Eu .
\end{equation}
Set $x=r/\lambda$ and multiply by $-2m\lambda^2/\hbar^2$. The coefficient of the attraction becomes $2m\lambda e^2/(4\pi\varepsilon_0\varepsilon\hbar^2)=2\lambda/a$, so
\begin{equation}
u''=(\kappa^2-g\,w)u,\quad w=\frac{e^{-x}}{x},\quad
g=\frac{2\lambda}{a},\quad E=-R\,\frac{a^2\kappa^2}{\lambda^2}.
\label{radial}
\end{equation}
Primes now denote $d/dx$. Whether a state is bound depends on $g$ alone.

\subsection{Criterion for binding}

Multiply Eq.~(\ref{radial}) by $u$ and integrate. For a bound state the boundary terms vanish, and
\begin{equation}
\int_0^\infty u'^2dx-g\int_0^\infty w u^2dx=-\kappa^2\int_0^\infty u^2dx<0 .
\label{Q}
\end{equation}
Conversely, if a normalizable $u$ makes the left side negative, the variational principle guarantees a negative energy. The threshold is therefore
\begin{equation}
g_c=\inf_{u(0)=0}\frac{\int_0^\infty u'^2dx}{\int_0^\infty w u^2dx}.
\label{inf}
\end{equation}
Functions that tend to a constant may be used here, although they are not normalizable. Keep such a function up to $x=X$ and let it fall linearly to zero over a further length $L$. The added kinetic term is $u(X)^2/L$, which vanishes as $L\to\infty$; then $X$ can be made large.

The infimum is not zero. By the Cauchy--Schwarz inequality,
\begin{equation}
u(x)^2=\Bigl(\int_0^x u'\,ds\Bigr)^2\le x\int_0^\infty u'^2ds .
\end{equation}
Multiplying by $w$ and integrating, with $\int_0^\infty xw\,dx=1$, gives $\int wu^2\le\int u'^2$. Hence $g_c\ge1$, or $\lambda_c\ge a/2$. The scaling estimate is thus a strict lower bound.

For angular momentum $l$ the left side of Eq.~(\ref{Q}) gains the positive term $l(l+1)\int u^2/x^2\,dx$. If it cannot be negative for $l=0$, it cannot be negative for $l>0$. No other partial wave binds once the s wave has ceased to bind, so the last state is an s state.

At the minimum of Eq.~(\ref{inf}), a small variation $\eta$ of $u$ must leave $\int u'^2-g_c\int wu^2$ unchanged to first order:
\begin{equation}
0=\int_0^\infty(u'\eta'-g_cwu\eta)\,dx
=u'\eta\big|_{\infty}-\int_0^\infty\eta\,(u''+g_cwu)\,dx .
\end{equation}
Since $\eta$ is free, also at infinity,
\begin{equation}
u''+g_c\,w\,u=0,\qquad u(0)=0,\qquad u'(\infty)=0 .
\label{threshold}
\end{equation}
This is the radial equation at zero energy. Its solution tends to a constant, so at $\lambda_c$ itself there is no normalizable state.

\subsection{An upper bound by hand}

Any trial function in Eq.~(\ref{inf}) gives an upper bound. The functions $1-e^{-bx}$ vanish at the origin and level off at infinity, as the solution does. For two exponents $p$ and $q$,
\begin{equation}
T_{pq}=\int_0^\infty pq\,e^{-(p+q)x}dx=\frac{pq}{p+q}.
\end{equation}
The other integral is
\begin{align}
W_{pq}&=\int_0^\infty\frac{e^{-x}}{x}(1-e^{-px})(1-e^{-qx})\,dx\nonumber\\
&=\int_0^\infty\frac{e^{-x}-e^{-(1+p)x}}{x}dx
-\int_0^\infty\frac{e^{-(1+q)x}-e^{-(1+p+q)x}}{x}dx\nonumber\\
&=\ln\frac{(1+p)(1+q)}{1+p+q},
\end{align}
where each line used $\int_0^\infty(e^{-\alpha x}-e^{-\beta x})dx/x=\ln(\beta/\alpha)$. A single function with $b=3/2$ gives
\begin{equation}
g_c\le\frac{b/2}{\ln[(1+b)^2/(1+2b)]}
=\frac{0.75}{\ln 1.5625}=1.6805,
\end{equation}
so $\lambda_c\le0.8403\,a$.

A sum of two functions, with exponents 1 and 2, does better. Making the ratio stationary with respect to both coefficients requires $\det(T-gW)=0$:
\begin{equation}
\Bigl(\tfrac12-g\ln\tfrac43\Bigr)\Bigl(1-g\ln\tfrac95\Bigr)
-\Bigl(\tfrac23-g\ln\tfrac32\Bigr)^2=0 .
\end{equation}
Expanded, this is $0.0046937g^2-0.0409553g+0.0555556=0$. The smaller root is the minimum of the ratio, $g=1.6799$, and $\lambda_c\le0.83997\,a$.

\subsection{A lower bound}

Integrate Eq.~(\ref{threshold}) inwards from infinity, where $u'=0$, and then outwards from the origin:
\begin{equation}
u(x)=g\int_0^x ds\int_s^\infty w(t)u(t)\,dt
=g\int_0^\infty \min(x,t)\,w(t)u(t)\,dt .
\end{equation}
The last form follows because, for given $t$, the variable $s$ runs from 0 to the smaller of $x$ and $t$. With $v=\sqrt w\,u$ the kernel becomes symmetric, $K(x,t)=\sqrt{w(x)}\min(x,t)\sqrt{w(t)}$, and its eigenvalues are $1/g_n$, with $g_1=g_c$. The sum of their squares is the integral of $K^2$:
\begin{align}
\sum_n\frac1{g_n^2}
&=2\int_0^\infty dy\,\frac{e^{-y}}y\int_0^y x\,e^{-x}dx\nonumber\\
&=2\int_0^\infty\frac{e^{-y}}{y}\bigl[1-(1+y)e^{-y}\bigr]dy\nonumber\\
&=2\int_0^\infty\frac{e^{-y}-e^{-2y}}{y}dy-2\int_0^\infty e^{-2y}dy
=2\ln2-1 .
\end{align}
The factor 2 accounts for the two equal regions $x<y$ and $x>y$. As every term is positive, $1/g_c^2\le0.38629$, which gives $\lambda_c\ge0.8044\,a$.

The bound tightens if the terms with $n\ge2$ are subtracted. Eight trial functions, $b=1,\dots,8$, give eight approximate values of $1/g_n$. By the min--max principle none exceeds the true value of the same rank. Subtracting the squares of the second to eighth is therefore safe, and numerically it gives $\lambda_c\ge0.8395\,a$. Together with the two-function bound,
\begin{equation}
0.8395\,a\le\lambda_c\le0.8400\,a .
\end{equation}

\subsection{Numerical integration}

Near the origin try $u=x+cx^2+\dots$. Equation~(\ref{threshold}) gives $2c=-g$, so $u=x-gx^2/2+\dots$. From this start the equation was integrated outwards to $x=40$ by a high-order Runge--Kutta method, and $g$ was adjusted until $u'(40)=0$. Beyond that point $w$ is negligible. The lowest root is
\begin{equation}
g_c=1.67981,\qquad \lambda_c=0.83990\,a .
\end{equation}
The next root, $\lambda=3.224\,a$, is where the 2s state is lost. For the 2p state the term $2u/x^2$ is added, and the threshold solution must fall as $1/x$, so the condition is $xu'+u=0$. It gives $\lambda=4.541\,a$. The 2s and 2p levels, degenerate without screening, thus disappear at different screening lengths, the 2p first as $\lambda$ shrinks.

\subsection{How the level vanishes}

Let $u_0$ solve Eq.~(\ref{threshold}) with $u_0(\infty)=1$, and let $u$ be the bound state for $g$ slightly above $g_c$, scaled so that $u\to e^{-\kappa x}$. Multiply the equation for $u$ by $u_0$, that for $u_0$ by $u$, and subtract:
\begin{equation}
(u_0u'-uu_0')'=\kappa^2uu_0-(g-g_c)\,w\,uu_0 .
\end{equation}
The bracket on the left vanishes at both ends, so
\begin{equation}
\kappa^2\int_0^\infty uu_0\,dx=(g-g_c)\int_0^\infty w\,uu_0\,dx .
\end{equation}
For small $\kappa$ the left integral is dominated by the long tail and equals $1/\kappa$ plus a finite term. On the right $w$ confines the integral to small $x$, where $u\to u_0$. To leading order,
\begin{equation}
\kappa=(g-g_c)I,\qquad I=\int_0^\infty w\,u_0^2\,dx=0.4412 ,
\end{equation}
with $I$ taken from the numerical solution. Inserting $g-g_c=2(\lambda-\lambda_c)/a$ into Eq.~(\ref{radial}) gives
\begin{equation}
E\simeq-4I^2R\Bigl(1-\frac{\lambda_c}{\lambda}\Bigr)^2
=-0.779\,R\Bigl(1-\frac{\lambda_c}{\lambda}\Bigr)^2 .
\label{law}
\end{equation}
The energy reaches zero with zero slope. The tail decays over the length $\lambda/\kappa=a\sqrt{R/|E|}$, which diverges at threshold.

The opposite limit is weak screening. Expanding the exponential, $-e^{-r/\lambda}/r=-1/r+1/\lambda-r/(2\lambda^2)+\dots$. The hydrogenic ground state has $\langle r\rangle=3a/2$, and the energy unit of this expansion is $2R$ when lengths are in $a$. Hence
\begin{equation}
\frac ER\simeq-1+\frac{2a}{\lambda}-\frac{3a^2}{2\lambda^2}.
\label{weak}
\end{equation}

The levels between these limits were found by diagonalizing the Hamiltonian in 21 functions $re^{-br}$, with $b$ in geometric progression:
\begin{center}
\begin{tabular}{cccccccc}
$\lambda/a$ & 10 & 3 & 2 & 1.5 & 1 & 0.9 & 0.85\\
$-E/R$ & 0.814 & 0.474 & 0.296 & 0.165 & 0.0206 & 0.0035 & 0.00011
\end{tabular}
\end{center}
At $\lambda=10a$, Eq.~(\ref{weak}) gives $-1+0.2-0.015=-0.815$, close to the computed value. At $\lambda=a$, Eq.~(\ref{law}) gives $-0.779\times0.1601^2=-0.0200$, about 3\% weaker than the computed binding. Writing $\lambda_c$ instead of $\lambda$ in the denominator, which is the same to leading order, would give $-0.0283$; the two forms agree only close to threshold. Most of the binding is lost well before threshold: at $\lambda=a$ only 2\% of a Rydberg remains.

\section{From screening length to electron density}

For a parabolic band at temperature $T$,
\begin{equation}
n=N_cF_{1/2}(\eta),\quad
N_c=2\Bigl(\frac{mk_BT}{2\pi\hbar^2}\Bigr)^{3/2},\quad
F_{1/2}(\eta)=\frac2{\sqrt\pi}\int_0^\infty\frac{\sqrt t\,dt}{1+e^{t-\eta}},
\end{equation}
where $\eta$ is the chemical potential, measured from the band edge, over $k_BT$. Writing $F_{-1/2}=dF_{1/2}/d\eta$, Eq.~(\ref{screen}) becomes
\begin{equation}
\frac1{\lambda^2}=\frac{e^2N_c}{\varepsilon_0\varepsilon k_BT}F_{-1/2}(\eta).
\label{FD}
\end{equation}
In a dilute gas both functions equal $e^\eta$, and the Debye result $n=\varepsilon_0\varepsilon k_BT/(e^2\lambda^2)$ follows. In a degenerate gas $n=k_F^3/(3\pi^2)$ and $dn/d\mu=mk_F/(\pi^2\hbar^2)$. Since $e^2m/(\varepsilon_0\varepsilon\hbar^2)=4\pi/a$,
\begin{equation}
\frac1{\lambda^2}=\frac{4k_F}{\pi a},\qquad
k_Fa=\frac{\pi a^2}{4\lambda^2}.
\label{deg}
\end{equation}

The chosen mass and permittivity are round values in the regime of n-type GaAs. They give
\begin{equation}
a=\frac{13}{0.07}\times0.05292\ \mathrm{nm}=9.828\ \mathrm{nm},\qquad
R=5.64\ \mathrm{meV},
\end{equation}
and $\lambda_c=0.8399\times9.828=8.25$ nm.

At 300 K, $N_c=4.65\times10^{17}\ \mathrm{cm^{-3}}$. The Debye formula puts the critical density at $2.7\times10^{17}\ \mathrm{cm^{-3}}$. Solving Eq.~(\ref{FD}) for $\eta$ gives $\eta=-0.05$ and
\begin{equation}
n_c(300\ \mathrm K)=3.4\times10^{17}\ \mathrm{cm^{-3}} .
\end{equation}
The gas is partly degenerate. The exclusion principle makes it harder to compress, so about 25\% more electrons are needed for the same screening. For given densities at 300 K the model yields:
\begin{center}
\begin{tabular}{ccc}
$n$ (cm$^{-3}$) & $\lambda$ (nm) & level (meV)\\
$1\times10^{16}$ & 43.3 & $-3.46$\\
$1\times10^{17}$ & 14.1 & $-0.83$\\
$2\times10^{17}$ & 10.3 & $-0.18$\\
$5\times10^{17}$ & 7.1 & none
\end{tabular}
\end{center}

At 4 K the gas is degenerate at the critical density. Equation~(\ref{deg}) gives $k_Fa=1.113$, hence $n_c^{1/3}a=0.360$ and $n_c=4.9\times10^{16}\ \mathrm{cm^{-3}}$, seven times lower than at 300 K within this local, linear model. Here $n$ counts free electrons, not donors. Electrons that freeze onto donors no longer screen in this way, so the low-temperature criterion applies when approached from the metallic side.

\section{Comparison of estimate and solution}

The estimate $\lambda=a/2$ has the right dependence on mass and permittivity, but is too small by the factor $g_c=1.68$.

The density amplifies this error. In the Debye formula $n\propto\lambda^{-2}$, and the density comes out $1.68^2=2.8$ times too high. At 300 K the error is larger, because the gas becomes degenerate at the higher density: with $\lambda=a/2$, Eq.~(\ref{FD}) gives $1.65\times10^{18}$ instead of $3.4\times10^{17}\ \mathrm{cm^{-3}}$, a factor of 4.8. In the degenerate regime $n\propto k_F^3\propto\lambda^{-6}$, and the factor is $1.68^6\approx22$. The numerical coefficient of $\lambda_c$ is therefore needed before any density is quoted.

\section{The model beside a real channel}

In a GaAs-like channel at 300 K the loss of the level is not a sharp event. The thermal energy, 25.9 meV, is 4.6 times $R$ and far larger than the depth of any level in the table above, so thermal occupation hardly distinguishes a level just below the band edge from states just above it. A mobility $\mu_e$ of 4000 cm$^2$/Vs, a rough value for a doped channel, implies a collision broadening $\hbar e/(m\mu_e)=4.1$ meV (a half-width of 2.1 meV), comparable with the deepest level in the table and larger than the other two. The assumption of a single donor also fails: at $n_c$, with one donor per electron, the mean spacing $n_c^{-1/3}$ is 14 nm, comparable with $a$, while at $\lambda=0.85a$ the amplitude of the bound state would decay over a length of about $95a$, or 0.9 $\mu$m. At low temperature, measured metal--insulator transitions in doped semiconductors lie roughly near $n^{1/3}a\approx0.25$. Set against 0.36, this corresponds to about one third of the density found here.

The screening model has its own limits. A sphere of radius $\lambda_c$ holds on average 0.8 electrons at $n_c(300\ \mathrm K)$, so a smooth screening cloud is a mean-field picture of a strongly fluctuating charge. Linear response is reasonable at $r=\lambda_c$, where the potential energy is 4.9 meV, a fifth of $k_BT$, but not close to the donor. Replacing the linear density change by the full nonlinear one, still taken as local, lowers the critical density at 300 K by roughly 15\%, so the second digit of $3.4\times10^{17}\ \mathrm{cm^{-3}}$ belongs to the linear model only. Locality costs less: at $n_c(300\ \mathrm K)$ and 300 K, the static response of a free-electron gas at wavevector $1/\lambda_c$ is 3\% below its long-wavelength value, and using the full wavevector-dependent linear response raises the critical density by about 4\%. At 4 K both approximations are poorer. The linear density change at $r=\lambda_c$ is then about as large as the mean density, and replacing the local response by the wavevector-dependent linear response of a free-electron gas raises the critical density by about 35\%, to $6.7\times10^{16}\ \mathrm{cm^{-3}}$. The nonlinear local response acts the other way and more strongly: it lowers the critical density by about 60\%, to $1.8\times10^{16}\ \mathrm{cm^{-3}}$. The two corrections were obtained separately and cannot simply be combined, so the 4 K value found above, and with it the coefficient 0.36, is uncertain by a factor of two to three in density. Nonparabolicity with a gap of 1.4 eV raises the momentum mass $\hbar^2k/(dE/dk)$ by about 5\% at an energy of $1.5k_BT$; used in the screening length, it lowers $n_c(300\ \mathrm K)$ by about 2\%.

An applied field also matters. The potential drop over one Bohr radius equals $R$ at 5.7 kV/cm, whereas 1 V across 1 $\mu$m is already 10 kV/cm. The top of the barrier of an unscreened donor falls to the energy $-R$ already at about 0.7 kV/cm, so in such a field the donor is ionized over the barrier. A field of this size also heats the free electrons, and the equilibrium screening length of Eq.~(\ref{FD}) no longer applies. The three-dimensional equation also requires a channel much thicker than $a$; at 100 nm the lowest subbands of a hard-walled layer are 1.6 meV apart, which is not small beside the screened levels. In silicon and germanium the conduction valleys are anisotropic, the radial equation does not separate as above, and the coefficient 0.84 cannot be carried over without a new calculation.
